# Comment on whether ground-state bases suffice for GW empty states: a program that tests the result

```python
# Radial model: bases that are good at a reference energy E0 misrepresent high empty states.
# Hartree units. V=-Z*al/(exp(al r)-1) (Hulthen), sphere R, hard wall Rb, 1s core, E0=E_2s.
# u(r,E): regular s solution, u(R)=1; L=u'(R); d=E-E0; n0=<u|u>, n1=<u|ud>, n2=<ud|ud>,
# n3=<ud|udd>/2 (ud, udd: energy derivatives). theta=pi*(poles below E)+arccot(L/k).
# Tested: LAPW L = L0-2d n0-2d^2 n1^2/(n1-d n2) = [2/1] Pade of exact L; levels are missing;
# projector sets (p, Q=<u|u>-<f|f>, S=1+Q|p><p|, f pseudo wave) match L and dL/dE at E0,
# slope error 2Q without S; theta_AE-theta_PS runs from pi to 0; closure sum
# W(q)=sum_c|<c|e^{iqr}|v>|^2 and Pi(q)=sum_empty|M|^2/(Ec-Ev) scale as 1-c^2 Q, c=<p|v>,
# at large q when the pseudo pair density is corrected only by the one-centre term with
# D(q)=<u|j0(qr)|u>-<f|j0(qr)|f>, as here. This loss is not a property of the projector set:
# with all reconstruction terms kept, W tends to 1 at large q for the same set.
import numpy as np
import mpmath as mp
from numpy.polynomial import legendre as lg, Polynomial as Poly
from scipy.linalg import eigh, cho_factor, cho_solve
from scipy.special import spherical_jn
from scipy.optimize import brentq
from scipy.constants import physical_constants

eV = physical_constants['Hartree energy in eV'][0]
mp.mp.dps = 30
Z, al, R, Rb, depth, eta = 3.0, 0.8, 2.0, 10.0, 1.0, 0.15
E0, E1s = -0.5*(Z/2 - al)**2, -0.5*(Z - al/2)**2
NI, NO = 100, 140
V = lambda r: -Z*al/np.expm1(al*r)

def element(a, b, n, nq, inner):
    # function 0 has value 1 at R, the others vanish at both ends
    x, w = lg.leggauss(nq); h = b - a; k = np.arange(1, n+1); P = lg.legvander(x, n+1)
    s = 1.0 if inner else -1.0; amp = np.sqrt((2*k+1)/2)*2/h
    F = np.c_[(1+s*x)/2, (P[:, 2:] - P[:, :-2])/np.sqrt(2*(2*k+1))]
    dF = np.c_[np.full(nq, s/h), P[:, 1:-1]*amp]
    return a + h*(x+1)/2, w*h/2, F, dF, np.r_[s/h, amp*s**k]

ri, wi, Fi, dFi, slope_i = element(0, R, NI, 200, True)
ro, wo, Fo, dFo, slope_o = element(R, Rb, NO, 300, False)
mat = lambda F, w: F.T @ (w[:, None]*F)
Ti, Si, Ci = 0.5*mat(dFi, wi), mat(Fi, wi), mat(Fi, wi/ri**2)
To, So, Co = 0.5*mat(dFo, wo), mat(Fo, wo), mat(Fo, wo/ro**2)
Hi, Ho = Ti + mat(Fi, wi*V(ri)), To + mat(Fo, wo*V(ro))

def glue(A, B):
    n, m = len(A), len(B); idx = np.r_[0, n:n+m-1]
    if A.ndim == 1:
        M = np.zeros(n+m-1); M[:n] = A; M[idx] += B
    else:
        M = np.zeros((n+m-1, n+m-1)); M[:n, :n] = A; M[np.ix_(idx, idx)] += B
    return M
def regular(m, E):
    A = m[0] - E*m[1]
    c = np.r_[1.0, -np.linalg.solve(A[1:, 1:], A[1:, 0])]
    return c, 2*(A[0] @ c)
logd = lambda m, E: regular(m, E)[1]
slope = lambda m, E, h=2e-4: (logd(m, E+h) - logd(m, E-h))/(2*h)
model = lambda H, S: (H, S, eigh(H[1:, 1:], S[1:, 1:], eigvals_only=True))
theta = lambda m, E: np.pi*np.sum(m[2] < E) + np.arctan2(np.sqrt(2*E), logd(m, E))
def L_exact(E):
    a = mp.sqrt(-2*mp.mpf(E))/al; s = mp.sqrt(a*a + 2*Z/al); y = mp.exp(-al*R); z = 1 - y
    A, B = 1+a+s, 1+a-s
    return mp.re(-a*al + al*y*(1/z + A*B/2*mp.hyp2f1(A+1, B+1, 3, z)/mp.hyp2f1(A, B, 2, z)))
close = lambda a, b, t: abs(a - b) < t*(1 + b*b)

AE = model(Hi, Si)
for E in (-1, 0.1, 3, 10, 100, 500):
    assert close(logd(AE, E), float(L_exact(E)), 1e-7)
print(f"Z={Z}, alpha={al} /bohr, R={R} bohr, Rb={Rb} bohr, eta={eta}, extra depth={depth} Ha")
print(f"E_1s={E1s:.4f} Ha, E0=E_2s={E0:.4f} Ha")
print("AE poles 1-7 (Ha):", " ".join(f"{e:.3f}" for e in AE[2][:7]))

# LAPW
u0, L0 = regular(AE, E0)
green = lambda c: np.r_[0.0, np.linalg.solve((Hi - E0*Si)[1:, 1:], (Si @ c)[1:])]
u1 = green(u0); u2 = green(u1)
n0, n1, n2, n3 = u0@Si@u0, u0@Si@u1, u1@Si@u1, u1@Si@u2
tay = mp.taylor(L_exact, mp.mpf(E0), 4)
for t, n in zip(tay, (L0, -2*n0, -2*n1, -2*n2, -2*n3)):
    assert abs(float(t) - n) < 1e-7
sub = lambda B: model(B.T@Hi@B, B.T@Si@B)
B2 = np.c_[u0, u1]; los = [regular(AE, E)[0] - u0 for E in (10.0, 20.0)]
LAPW, LO1, LO2 = sub(B2), sub(np.c_[B2, los[0]]), sub(np.c_[B2, los[0], los[1]])
pp, pq = mp.pade(tay[:4], 2, 1)
for E in (0.5, 3.0, 30.0):
    d = E - E0
    pade = float((pp[0] + pp[1]*d + pp[2]*d*d)/(pq[0] + pq[1]*d))
    assert close(logd(LAPW, E), pade, 1e-6)
    assert close(L0 - 2*d*n0 - 2*d*d*n1**2/(n1 - d*n2), pade, 1e-6)
assert abs(E0 + n1/n2 - (E0 - float(pq[0]/pq[1]))) < 1e-6
for m, E in ((LO1, 10.0), (LO2, 10.0), (LO2, 20.0)):
    assert close(logd(m, E), float(L_exact(E)), 1e-7)
    assert abs(slope(m, E)/float(mp.diff(L_exact, E)) - 1) < 1e-5
print(f"L0={L0:.5f} /bohr, n0={n0:.5f} bohr, n1={n1:.5f} bohr/Ha")
print(f"n2={n2:.5f} bohr/Ha^2, n3={n3:.5f} bohr/Ha^3")
print(f"quartic error coefficient 2(n3-n2^2/n1)={2*(n3-n2**2/n1):.5f} /(bohr Ha^4)")
print(f"LAPW pole={LAPW[2][0]:.4f} Ha = {LAPW[2][0]*eV:.2f} eV")
print(f"LAPW high-E slope dL/dE={-2*(n0-n1**2/n2):.4f} /(bohr Ha)")
print("poles +LO(10 Ha):", " ".join(f"{e:.3f}" for e in LO1[2]),
      "| +LO(10,20 Ha):", " ".join(f"{e:.3f}" for e in LO2[2]), "Ha")

Sbox = glue(Si, So)
eAE, CAE = eigh(glue(Hi, Ho), Sbox)
assert abs(eAE[0] - E1s) < 1e-6 and abs(eAE[1] - E0) < 1e-4   # wall shift of 2s ~1e-5
eL, CL = eigh(glue(LAPW[0], Ho), glue(LAPW[1], So))
sl = slope_i @ B2; gaps = []; Ec = 50.0; Nin = int(np.sum(AE[2] < Ec)); j = 9
for n in (35, 70, 140):   # value- and slope-matched basis with n+1 interstitial functions
    M = np.zeros((n+2, n+1)); M[0, 0] = 1; M[2:, 1:] = np.eye(n)
    M[1] = slope_o[:n+1]/sl[1]; M[1, 0] -= sl[0]/sl[1]
    e = eigh(M.T@glue(LAPW[0], Ho[:n+1, :n+1])@M, M.T@glue(LAPW[1], So[:n+1, :n+1])@M,
             eigvals_only=True)
    assert np.all(e[:15] > eL[:15] - 1e-6)
    assert np.sum(eAE < Ec) - np.sum(e < Ec) >= Nin - 2
    gaps.append(e[j] - eL[j])
assert gaps[0] > gaps[1] > gaps[2] > 0 and gaps[2] < 0.4*gaps[1]
assert np.sum(eAE < Ec) - np.sum(eL < Ec) >= Nin - 2
print("matched basis n=35,70,140: level 10 above limit by", " ".join(f"{g:.2e}" for g in gaps), "Ha")
for i in (0, 2, 4, 9, 19):
    print(f"box valence level {i+1}: exact {eAE[i+1]:.5f} Ha, LAPW limit {eL[i]:.5f} Ha")
print(f"levels below {Ec} Ha: exact {np.sum(eAE<Ec)} (1 core), LAPW limit {np.sum(eL<Ec)}, N_in={Nin}")

# projector sets
y = np.exp(-al*R); v2 = Z*al*al*y/(1-y)**2/(2*R); bump = Poly([1, 0, -1/R**2])
Vloc = Poly([V(R) - v2*R*R, 0, v2]) - depth*bump**2
Hloc = Ti + mat(Fi, wi*Vloc(ri))
def pseudo(deficit):
    a = np.linalg.solve([[R, R**3, R**5], [1, 3*R**2, 5*R**4], [0, 6*R, 20*R**3]],
                        [1, L0, 2*(V(R) - E0)])
    f, g = Poly([0, a[0], 0, a[1], 0, a[2]]), Poly([0, 1])*bump**3
    ff, fg, gg = wi@f(ri)**2, wi@(f(ri)*g(ri)), wi@g(ri)**2
    f = f + (-fg + np.sqrt(fg*fg - gg*(ff - (1-deficit)*n0)))/gg*g
    assert np.all(f(ri) > 0)
    chi = ((E0 - Vloc)*f + 0.5*f.deriv(2))(ri)
    B = wi@(chi*f(ri)); Q = n0 - wi@f(ri)**2; p = chi/B; pv = Fi.T@(wi*p); X = np.outer(pv, pv)
    return dict(f=f, B=B, Q=Q, p=p, pv=pv, m=model(Hloc + (B + E0*Q)*X, Si + Q*X),
                noS=model(Hloc + B*X, Si))
NC, PAW = pseudo(0.0), pseudo(eta)
print(f"Vloc = {Vloc.coef[0]:.4f} + {Vloc.coef[2]:.4f} r^2 + {Vloc.coef[4]:.4f} r^4 Ha")
kB = np.sqrt(1000.0); born = -2/kB*(wi@((V(ri) - Vloc(ri))*np.sin(kB*ri)**2))
for name, s in (("NC", NC), ("PAW", PAW)):
    m = s['m']
    assert abs(logd(m, E0) - float(tay[0])) < 1e-7 and abs(slope(m, E0) - float(tay[1])) < 1e-5
    assert np.argmin(abs(AE[2] - m[2][0])) == 1
    assert abs(m[2][29] - AE[2][29]) < 0.2*(AE[2][30] - AE[2][29])
    dth = lambda E: theta(AE, E) - theta(m, E)
    assert abs(dth(0.1)/np.pi - 1) < 0.02 and abs(dth(500.0)/born - 1) < 0.03
    Ex = brentq(lambda E: dth(E) - np.pi/2, 0.1, 500.0)
    print(name, "f coefficients r,r3,r5,r7:", " ".join(f"{c:.5f}" for c in s['f'].coef[1::2]))
    print(f"{name}: B={s['B']:.4f} Ha bohr, Q={s['Q']:.4f} bohr, poles 1,30: {m[2][0]:.3f}, {m[2][29]:.1f} Ha")
    print(f"{name}: phase lag pi/2 at {Ex:.3f} Ha = {Ex*eV:.1f} eV; lag at 500 Ha {dth(500.0):.4f} rad")
print(f"AE poles 30,31: {AE[2][29]:.1f}, {AE[2][30]:.1f} Ha; first-order lag at 500 Ha {born:.4f} rad")
sN = slope(PAW['noS'], E0)
assert abs(logd(PAW['noS'], E0) - float(tay[0])) < 1e-7
assert abs(sN - float(tay[1]) - 2*PAW['Q']) < 1e-5
print(f"dL/dE at E0: AE {float(tay[1]):.5f}, PAW {slope(PAW['m'],E0):.5f}, no S {sN:.5f} /(bohr Ha)")
assert abs(theta(AE, 0.1) - np.pi - theta(LAPW, 0.1)) < 1e-3*np.pi
print("theta/pi:  E(Ha)  AE-1  LAPW  +LO10  +LO10,20  NC  PAW")
for E in (0.1, 1, 3, 10, 30, 100):
    row = [theta(AE, E) - np.pi] + [theta(m, E) for m in (LAPW, LO1, LO2, NC['m'], PAW['m'])]
    print(f"{E:6.1f} ", " ".join(f"{t/np.pi:.4f}" for t in row))

# pair-density sums over all partial waves
qs = (5.0, 10.0, 20.0); idx = np.r_[0, NI+1:NI+NO+1]; Cbox = glue(Ci, Co); chS = cho_factor(Sbox)
sysm = {"AE": dict(e=eAE, C=CAE, iv=1, Hl=glue(Hi, Ho))}
for name, s in (("NC", NC), ("PAW", PAW)):
    e, C = eigh(glue(s['m'][0], Ho), glue(s['m'][1], So))
    assert abs(e[0] - E0) < 1e-4          # lowest level is the valence state: no ghost
    sysm[name] = dict(e=e, C=C, iv=0, Hl=glue(Hloc, Ho), s=s)
for name, t in sysm.items():
    cv = t['C'][:, t['iv']]; t['vi'], t['vo'] = Fi@cv[:NI+1], Fo@cv[idx]
    t['W'], t['Pi'] = np.zeros(3), np.zeros(3)
    if name != "AE":
        t['c'] = t['s']['pv']@cv[:NI+1]
for l in range(0, int(qs[-1]*Rb) + 41):
    act = [i for i, q in enumerate(qs) if l <= q*Rb + 40]
    ji = np.array([spherical_jn(l, qs[i]*ri) for i in act]).T
    jo = np.array([spherical_jn(l, qs[i]*ro) for i in act]).T
    for name, t in sysm.items():
        bi, bo = Fi.T@(ji*(wi*t['vi'])[:, None]), Fo.T@(jo*(wo*t['vo'])[:, None])
        Ev = t['e'][t['iv']]
        if l == 0:
            if name == "AE":
                bi0, bo0, ji0, jo0 = bi, bo, ji, jo
            else:
                s = t['s']; t['D'] = (wi*((Fi@u0)**2 - s['f'](ri)**2))@ji
                t['b'] = (wi*s['p']*t['vi'])@ji
                bi = bi + np.outer(s['pv'], t['D']*t['c'])
        b = np.array([glue(bi[:, i], bo[:, i]) for i in range(len(act))]).T
        if l == 0:
            M2 = (t['C'].T@b)**2; k0 = t['iv'] + 1
            t['W'] += M2.sum(0); t['Pi'] += (M2[k0:]/(t['e'][k0:] - Ev)[:, None]).sum(0)
        else:
            A = t['Hl'] + 0.5*l*(l+1)*Cbox - Ev*Sbox
            t['W'][act] += (2*l+1)*np.sum(b*cho_solve(chS, b), 0)
            t['Pi'][act] += (2*l+1)*np.sum(b*np.linalg.solve(A, b), 0)
a = sysm["AE"]; q2 = np.array(qs)**2/2
Tv = CAE[:, 1]@glue(Ti, To)@CAE[:, 1]
assert np.all(abs(a['W'] - 1) < 1e-5)
assert abs(q2[2]*a['Pi'][2] - 1 - 8*Tv/(3*qs[2]**2)) < 3e-3   # next order ~1e-3
print(f"q = {qs} /bohr; T_2s={Tv:.4f} Ha; 1+8T/(3q^2) at q=20: {1+8*Tv/(3*qs[2]**2):.4f}")
print("AE : W", " ".join(f"{x:.5f}" for x in a['W']), "| q^2 Pi/2", " ".join(f"{x:.4f}" for x in q2*a['Pi']))
for name in ("NC", "PAW"):
    t = sysm[name]; s = t['s']; c, D, b, Q = t['c'], t['D'], t['b'], s['Q']; P = wi@s['p']**2
    Wf = wi@t['vi']**2 + wo@t['vo']**2 + 2*c*D*b + c*c*D*D*P - Q/(1+Q*P)*(b + P*D*c)**2
    lim = 1 - c*c*Q
    assert np.all(abs(t['W'] - Wf) < 1e-5) and abs(t['W'][2] - lim) < 1e-3
    assert abs(t['Pi'][2]/a['Pi'][2] - lim) < 0.01   # kinetic corrections of order T/q^2
    print(f"{name}: c^2={c*c:.4f} /bohr, P={P:.3f} /bohr, 1-c^2 Q={lim:.5f}")
    print(f"{name}: W", " ".join(f"{x:.5f}" for x in t['W']), "| q^2 Pi/2",
          " ".join(f"{x:.4f}" for x in q2*t['Pi']))
    print(f"{name}: Pi/Pi_AE", " ".join(f"{x:.4f}" for x in t['Pi']/a['Pi']))
frac = []
for i in range(3):   # s-channel closure sum over all LAPW-limit states, AE valence orbital
    out = wo@(a['vo']*jo0[:, i])**2; full = out + wi@(a['vi']*ji0[:, i])**2
    br = B2.T@bi0[:, i]; got = np.sum((CL.T@glue(br, bo0[:, i]))**2)
    bound = out + br@np.linalg.solve(np.array([[n0, n1], [n1, n2]]), br)
    assert abs(got - bound) < 1e-2*full
    frac.append(got/full)
assert frac[1] < 0.9
print("LAPW-limit share of s-channel closure sum:", " ".join(f"{x:.4f}" for x in frac))
print("tests ok")
```

Running it gives:

```
Z=3.0, alpha=0.8 /bohr, R=2.0 bohr, Rb=10.0 bohr, eta=0.15, extra depth=1.0 Ha
E_1s=-3.3800 Ha, E0=E_2s=-0.2450 Ha
AE poles 1-7 (Ha): -3.372 1.141 6.718 14.953 25.747 39.062 54.883
L0=-0.06925 /bohr, n0=0.86565 bohr, n1=0.47803 bohr/Ha
n2=0.33558 bohr/Ha^2, n3=0.24075 bohr/Ha^3
quartic error coefficient 2(n3-n2^2/n1)=0.01033 /(bohr Ha^4)
LAPW pole=1.1795 Ha = 32.10 eV
LAPW high-E slope dL/dE=-0.3694 /(bohr Ha)
poles +LO(10 Ha): 1.175 8.615 | +LO(10,20 Ha): 1.171 8.380 17.777 Ha
matched basis n=35,70,140: level 10 above limit by 5.32e-03 1.40e-03 3.58e-04 Ha
box valence level 1: exact -0.24498 Ha, LAPW limit -0.24498 Ha
box valence level 3: exact 0.31008 Ha, LAPW limit 0.31016 Ha
box valence level 5: exact 1.15505 Ha, LAPW limit 1.15973 Ha
box valence level 10: exact 5.14930 Ha, LAPW limit 5.53020 Ha
box valence level 20: exact 20.74272 Ha, LAPW limit 25.57768 Ha
levels below 50.0 Ha: exact 32 (1 core), LAPW limit 27, N_in=6
Vloc = -2.2157 + 0.6521 r^2 + -0.0625 r^4 Ha
NC f coefficients r,r3,r5,r7: 0.47227 0.17121 -0.06262 0.00539
NC: B=0.4080 Ha bohr, Q=0.0000 bohr, poles 1,30: 0.904, 1108.8 Ha
NC: phase lag pi/2 at 2.821 Ha = 76.8 eV; lag at 500 Ha 0.3504 rad
PAW f coefficients r,r3,r5,r7: 0.15222 0.41125 -0.12263 0.01039
PAW: B=0.2004 Ha bohr, Q=0.1298 bohr, poles 1,30: 0.638, 1108.8 Ha
PAW: phase lag pi/2 at 1.362 Ha = 37.1 eV; lag at 500 Ha 0.3502 rad
AE poles 30,31: 1102.6, 1177.8 Ha; first-order lag at 500 Ha 0.3502 rad
dL/dE at E0: AE -1.73130, PAW -1.73130, no S -1.47160 /(bohr Ha)
theta/pi:  E(Ha)  AE-1  LAPW  +LO10  +LO10,20  NC  PAW
   0.1  0.8406 0.8405 0.8405 0.8405 0.8445 0.8520
   1.0  0.9726 0.9679 0.9685 0.9689 1.0293 1.2512
   3.0  1.3788 1.2678 1.2787 1.2867 1.8920 1.9723
  10.0  2.4345 1.6094 2.4345 2.4345 3.0532 3.1034
  30.0  4.3391 1.7773 2.7559 3.7110 5.0559 5.0626
 100.0  8.2675 1.8782 2.8687 3.8553 9.0723 9.0728
q = (5.0, 10.0, 20.0) /bohr; T_2s=0.8054 Ha; 1+8T/(3q^2) at q=20: 1.0054
AE : W 1.00000 1.00000 1.00000 | q^2 Pi/2 1.3258 1.0499 1.0066
NC: c^2=0.4690 /bohr, P=3.450 /bohr, 1-c^2 Q=1.00000
NC: W 1.00431 1.00040 1.00000 | q^2 Pi/2 1.0892 1.0219 1.0027
NC: Pi/Pi_AE 0.8216 0.9733 0.9961
PAW: c^2=0.4690 /bohr, P=15.687 /bohr, 1-c^2 Q=0.93910
PAW: W 0.94501 0.93970 0.93910 | q^2 Pi/2 1.0568 0.9709 0.9418
PAW: Pi/Pi_AE 0.7971 0.9248 0.9356
LAPW-limit share of s-channel closure sum: 0.2378 0.0861 0.0498
tests ok
```
